# Linear Kramers-Kronig test for drift in a plating impedance spectrum: a numerical check

```python
"""Linear Kramers-Kronig (KK) test of a copper-plating impedance spectrum.

Result under test: a fixed series R0 + j w L + sum R_k/(1 + j w tau_k), fitted
by linear least squares, matches a time-invariant plating impedance to below
the noise, while a spectrum taken during the 10 % current drift set below
leaves a residual sum S that exceeds a chi-square threshold.  Grid density n per decade is chosen from the
bound (4/pi) artanh(q) R_p with q = exp(-pi^2 n/(2 ln 10)).
Symbols: Z impedance (ohm cm2), w angular frequency, R_ct charge-transfer and
R_d diffusion resistance, R_p = R_ct + R_d, C double-layer capacitance,
tau_d diffusion time, sigma relative noise of each part of Z,
lam noncentrality (noise-free residual sum divided by sigma^2).
Time convention exp(+j w t); cathodic current and polarisation are positive.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import iv
from scipy.stats import chi2, ncx2

# ---------- inputs (rough typical values for a stirred acid copper bath)
temperature = 298.15                 # K
faraday = const.e * const.N_A        # C/mol
f_over_rt = faraday / (const.R * temperature)
alpha, n_el = 0.5, 2
b = alpha * f_over_rt                # 1/V
c_bulk = 0.25e-3                     # mol/cm3
diff = 5e-6                          # cm2/s
layer = 50e-4                        # cm
i_start = 15e-3                      # A/cm2
i_exchange = 1e-3                    # A/cm2
C = 40e-6                            # F/cm2
R_s = 1.0                            # ohm cm2
L = 100e-9                           # H cm2
sigma = 1e-3
drift, T_drift = 0.10, 300.0         # relative fall of current, s
cycles, per_decade, decades = 3, 10, 7
volt = 5e-3                          # V, amplitude
i_lim = n_el * faraday * diff * c_bulk / layer
tau_d = layer**2 / diff
freq = 1e5 * 10.0 ** (-np.arange(per_decade * decades + 1) / per_decade)
omega = 2 * np.pi * freq


def impedance(w, current, inductance=L):
    root = np.sqrt(1j * w * tau_d)
    z_far = 1 / (b * current) + np.tanh(root) / root / (b * (i_lim - current))
    return R_s + 1j * w * inductance + 1 / (1j * w * C + 1 / z_far)


R_ct, R_d = 1 / (b * i_start), 1 / (b * (i_lim - i_start))
R_p = R_ct + R_d
Z_clean = impedance(omega, i_start)

# ---------- steady slope of the polarisation curve
def polarisation(i):
    return np.log(i / (1 - i / i_lim)) / b


step = 1e-6
slope = (polarisation(i_start + step) - polarisation(i_start - step)) / (2 * step)
assert abs(slope / R_p - 1) < 1e-6

# ---------- diffusion impedance from a discretised diffusion equation
cells, s_test = 400, 3j
h = 1 / cells
matrix = np.zeros((cells, cells), complex)
np.fill_diagonal(matrix, -2 / h**2 - s_test)
idx = np.arange(cells - 1)
matrix[idx, idx + 1] = matrix[idx + 1, idx] = 1 / h**2
matrix[0, 0], matrix[0, 1] = -1 / h - s_test * h / 2, 1 / h
source = np.zeros(cells, complex)
source[0] = -1
surface = np.linalg.solve(matrix, source)[0]
assert abs(surface - np.tanh(np.sqrt(s_test)) / np.sqrt(s_test)) < 1e-4

# ---------- expansion of the plating impedance in positive relaxations
branch = np.arange(4000)
low, high = (branch - 0.5) * np.pi, (branch + 0.5) * np.pi
low[0] = 0.0
for _ in range(70):
    y = (low + high) / 2
    value = y**2 * C / tau_d * (R_ct + R_d * np.tan(y) / y) - 1
    low, high = np.where(value < 0, y, low), np.where(value < 0, high, y)
y = (low + high) / 2
pole = y**2 / tau_d
tan_y = y * (1 / (pole * C) - R_ct) / R_d
slope_term = R_d * tau_d * (y * (1 + tan_y**2) - tan_y) / (2 * y**3)
weight = 1 / (C + (pole * C) ** 2 * slope_term) / pole
series = R_s + 1j * omega * L + (weight / (1 + 1j * omega[:, None] / pole)).sum(1)
series_error = np.max(np.abs(series / Z_clean - 1))
assert weight.min() > 0 and abs(weight.sum() / R_p - 1) < 1e-5
assert series_error < 1e-5

# ---------- density of the relaxation grid
def q_of(n):
    return np.exp(-np.pi**2 * n / (2 * np.log(10)))


def bound(n):
    return 4 / np.pi * np.arctanh(q_of(n))


density = 1
while bound(density) * R_p >= sigma * R_s / 2:
    density += 1


def lattice_errors(n):
    """Worst real and imaginary error for a relaxation midway between nodes."""
    gap = np.log(10) / n
    k = np.arange(-4000, 4001)
    coef = np.sinc(k - 0.5)
    coef[[0, -1]] *= 0.5             # averages the last two partial sums
    u = np.linspace(-3, 3, 121) * gap - gap / 2
    arg = np.clip(u[:, None] + k * gap, -40, 40)
    real = (0.5 * (1 - np.tanh(arg))) @ coef - 0.5 * (1 - np.tanh(u + gap / 2))
    imag = (0.5 / np.cosh(arg)) @ coef - 0.5 / np.cosh(u + gap / 2)
    return np.abs(real).max(), np.abs(imag).max()


for n in (2, 3, density):
    err_re, err_im = lattice_errors(n)
    limit_im = 4 / np.pi * np.arctan(q_of(n))
    assert err_re < bound(n) * 1.01 + 1e-7
    assert 0.9 * limit_im < err_im < limit_im * 1.01 + 1e-7

# ---------- the linear KK fit
def design(n, extra_decades=0):
    count = n * (decades + extra_decades) + 1
    tau = 10.0 ** (np.arange(count) / n) / omega.max()
    relax = 1 / (1 + 1j * omega[:, None] * tau)
    return np.column_stack((np.ones(len(omega)), 1j * omega / omega.max(), relax))


def lin_kk(Z, basis):
    """Residuals relative to |Z|: all real parts, then all imaginary parts."""
    scale = 1 / np.abs(Z)
    rows = basis * scale[:, None]
    rows = np.vstack((rows.real, rows.imag))
    data = np.concatenate((Z.real * scale, Z.imag * scale))
    coef = np.linalg.lstsq(rows, data, rcond=None)[0]
    return data - rows @ coef


def total(Z, basis):
    return np.sum(lin_kk(Z, basis) ** 2) / sigma**2


basis = design(density)
dof = 2 * len(freq) - basis.shape[1]
threshold = chi2.ppf(0.99, dof)
misfit = np.abs(lin_kk(Z_clean, basis)).max()
lam_clean = total(Z_clean, basis)
assert misfit < sigma / 2 and lam_clean < 3

# ---------- sweep clock and artificial drift
ratio = 10 ** (1 / per_decade)


def mid_time(f):
    return cycles * ((1 / f - 1 / freq[0]) / (ratio - 1) + 0.5 / f)


duration = cycles / freq
t_begin = np.cumsum(duration) - duration
assert np.allclose(t_begin + duration / 2, mid_time(freq), rtol=1e-9)


def current_at(t, d=drift):
    return i_start * (1 - d * (1 - np.exp(-t / T_drift)))


def drifted(d):
    return impedance(omega, current_at(mid_time(freq), d))


Z_drift = drifted(drift)
change = np.abs(Z_drift / Z_clean - 1)
res_drift = lin_kk(Z_drift, basis)
lam_drift = total(Z_drift, basis)
lam_all = np.sum(np.abs((Z_drift - Z_clean) / Z_drift) ** 2) / sigma**2
worst = np.argmax(np.abs(res_drift))
lam_dense = total(Z_drift, design(2 * density))
lam_slow = total(Z_drift, design(density, 1))
assert lam_dense <= lam_drift * 1.001 and lam_slow <= lam_drift * 1.001

# ---------- direct KK quadrature, no fit involved
def kk_imag(func, w):
    u = (np.arange(-1750, 1750) + 0.5) * 0.02
    x = w * np.exp(u)
    part = x * (func(x).real - func(np.array([w])).real) / (x**2 - w**2)
    return 2 * w / np.pi * 0.02 * part.sum()


def clean_func(w):
    return impedance(w, i_start, 0.0)


def drift_func(w):
    return impedance(w, current_at(mid_time(w / (2 * np.pi))), 0.0)


gap_clean = np.array([kk_imag(clean_func, w) for w in omega])
gap_clean = np.abs(gap_clean - clean_func(omega).imag) / np.abs(Z_clean)
gap_drift = np.array([kk_imag(drift_func, w) for w in omega])
gap_drift = np.abs(gap_drift - drift_func(omega).imag) / np.abs(Z_drift)
assert gap_clean.max() < 1e-7
assert gap_drift.max() > 5 * sigma

# ---------- noisy spectra: one example each, then Monte Carlo
rng = np.random.default_rng(12)


def noisy(Z):
    noise = rng.standard_normal(len(Z)) + 1j * rng.standard_normal(len(Z))
    return Z + sigma * np.abs(Z) * noise


S_clean, S_drift = total(noisy(Z_clean), basis), total(noisy(Z_drift), basis)
assert S_clean < threshold < S_drift
lam_need = brentq(lambda v: ncx2.sf(threshold, dof, v) - 0.95, 1, 300)
d_min = brentq(lambda d: total(drifted(d), basis) - lam_need, 1e-4, 0.5)
Z_min = drifted(d_min)
trials = 1000
sums_clean = np.array([total(noisy(Z_clean), basis) for _ in range(trials)])
sums_min = np.array([total(noisy(Z_min), basis) for _ in range(trials)])
false_rate = np.mean(sums_clean > threshold)
hit_rate = np.mean(sums_min > threshold)
assert abs(sums_clean.mean() - dof - lam_clean) < 2.5
assert false_rate < 0.025 and abs(hit_rate - 0.95) < 0.03

# ---------- neglected effects: change of current inside each point
# The record uses the steady impedance at the momentary current.  It leaves out
# the transient after each change of frequency, which can make even a drift-free
# bath fail the test unless settling cycles are discarded before recording.
def recorded(remove_trend):
    result = []
    for w, t0, span in zip(omega, t_begin, duration):
        local = (np.arange(64 * cycles) + 0.5) / (64 * cycles) * span
        i_dc = current_at(t0 + local)
        phase = np.exp(1j * w * local)
        signal = i_dc + (volt * phase / impedance(w, i_dc)).real
        cols = [phase.real, -phase.imag, np.ones_like(local)]
        if remove_trend:
            cols.append(local / span - 0.5)
        fit = np.linalg.lstsq(np.column_stack(cols), signal, rcond=None)[0]
        result.append(volt / (fit[0] + 1j * fit[1]))
    return np.array(result)


Z_raw, Z_detrended = recorded(False), recorded(True)
dev_raw = np.abs(Z_raw / Z_drift - 1).max()
dev_detrended = np.abs(Z_detrended / Z_drift - 1).max()
lam_raw, lam_detrended = total(Z_raw, basis), total(Z_detrended, basis)
assert lam_detrended > lam_need

arg = b * volt
theta = 2 * np.pi * np.arange(64) / 64
harmonic = 2 * np.mean(np.exp(arg * np.cos(theta)) * np.cos(theta)) / arg
nonlinear = 2 * iv(1, arg) / arg - 1
assert abs(harmonic - 1 - nonlinear) < 1e-12
surface_ratio = 1 - i_start / i_lim
eta = np.log(i_start / i_exchange / surface_ratio) / b
reverse = np.exp(-n_el * f_over_rt * eta) / surface_ratio
sweep_time = duration.sum()
molar_mass, mass_density = 63.55, 8.96      # g/mol, g/cm3 for copper
charge = np.sum(current_at(t_begin + duration / 2) * duration)
thickness = charge * molar_mass / (n_el * faraday * mass_density)

# ---------- report
print(f"inputs: T {temperature} K, alpha {alpha}, electrons {n_el}")
print(f"copper {c_bulk*1e3:.2f} mol/L, D {diff:.1e} cm2/s, layer {layer*1e4:.0f} um")
print(f"current {i_start*1e3:.1f}, exchange current {i_exchange*1e3:.1f} mA/cm2")
print(f"C {C*1e6:.0f} uF/cm2, R_s {R_s:.2f} ohm cm2, L {L*1e9:.0f} nH cm2")
print(f"sweep {freq[0]:.0f} to {freq[-1]:.2f} Hz, {len(freq)} points, {cycles} cycles each")
print(f"noise sigma {sigma*100:.2f} %, amplitude {volt*1e3:.1f} mV")
print(f"drift: current falls {drift*100:.0f} %, time constant {T_drift:.0f} s")
print(f"b = alpha F/RT {b:.3f} 1/V")
print(f"limiting current {i_lim*1e3:.2f} mA/cm2, tau_d {tau_d:.2f} s")
print(f"R_ct {R_ct:.4f}, R_d {R_d:.4f}, R_p {R_p:.4f} ohm cm2")
print(f"R_ct*C {R_ct*C*1e3:.4f} ms")
print(f"slowest relaxation {1/pole[0]:.4f} s, weight {weight[0]:.4f} ohm cm2")
print(f"pole sum vs closed impedance, max relative error {series_error:.1e}")
for n in range(2, density + 1):
    print(f"n {n}/decade: q {q_of(n):.3e}, bound*R_p {bound(n)*R_p:.3e} ohm cm2")
print(f"allowed grid error sigma*R_s/2 {sigma*R_s/2:.1e} ohm cm2")
print(f"lattice error at n={density}: real {err_re:.3e}, imag {err_im:.3e} (of R)")
print(f"chosen n {density}/decade, RC elements {basis.shape[1]-2}, parameters {basis.shape[1]}")
print(f"degrees of freedom {dof}, 1 % threshold {threshold:.2f}")
print(f"clean noise-free fit: max residual {misfit*100:.5f} %, lam {lam_clean:.4f}")
print(f"sweep time {sweep_time:.0f} s, mid-time of last point {mid_time(freq[-1]):.0f} s")
i_end = current_at(mid_time(freq[-1]))
print(f"last point: current {i_end*1e3:.3f} mA/cm2")
print(f"last point: R_ct {1/(b*i_end):.4f}, R_d {1/(b*(i_lim-i_end)):.4f} ohm cm2")
print(f"largest drift change of Z {change.max()*100:.3f} % at {freq[change.argmax()]:.4f} Hz")
print(f"KK quadrature gap: clean {gap_clean.max():.1e} (fraction of |Z|)")
print(f"KK quadrature gap: drifted {gap_drift.max()*100:.3f} % at {freq[gap_drift.argmax()]:.4f} Hz")
part_name = "real" if worst < len(freq) else "imaginary"
print(f"drifted noise-free fit: max residual {abs(res_drift[worst])*100:.3f} %")
print(f"  in the {part_name} part at {freq[worst % len(freq)]:.4f} Hz")
print(f"lam visible {lam_drift:.1f}, lam of whole drift {lam_all:.1f}")
print(f"visible share of drift norm {np.sqrt(lam_drift/lam_all)*100:.1f} %")
print(f"lam with doubled density {lam_dense:.1f}, with one slower decade {lam_slow:.1f}")
print(f"noisy example: S clean {S_clean:.1f}, S drifted {S_drift:.1f}")
print(f"lam needed for 95 % detection {lam_need:.2f}")
print(f"smallest current drift found with 95 % probability {d_min*100:.2f} %")
print(f"  its largest change of Z {np.abs(Z_min/Z_clean-1).max()*100:.3f} %")
print(f"Monte Carlo, {trials} spectra each: mean clean S {sums_clean.mean():.2f}")
print(f"  false alarms {false_rate*100:.1f} %, detections at smallest drift {hit_rate*100:.1f} %")
print(f"record without trend removal: Z off by up to {dev_raw*100:.2f} %, lam {lam_raw:.1f}")
print(f"record with trend removal: Z off by up to {dev_detrended*100:.3f} %, lam {lam_detrended:.1f}")
print(f"nonlinearity at full amplitude {nonlinear*100:.3f} %")
print(f"overpotential {eta*1e3:.1f} mV, reverse/forward rate {reverse:.1e}")
print(f"copper grown during sweep {thickness*1e4:.2f} um")
print("all good")
```

Printed output:

```
inputs: T 298.15 K, alpha 0.5, electrons 2
copper 0.25 mol/L, D 5.0e-06 cm2/s, layer 50 um
current 15.0, exchange current 1.0 mA/cm2
C 40 uF/cm2, R_s 1.00 ohm cm2, L 100 nH cm2
sweep 100000 to 0.01 Hz, 71 points, 3 cycles each
noise sigma 0.10 %, amplitude 5.0 mV
drift: current falls 10 %, time constant 300 s
b = alpha F/RT 19.461 1/V
limiting current 48.24 mA/cm2, tau_d 5.00 s
R_ct 3.4257, R_d 1.5458, R_p 4.9714 ohm cm2
R_ct*C 0.1370 ms
slowest relaxation 2.0265 s, weight 1.2531 ohm cm2
pole sum vs closed impedance, max relative error 8.4e-13
n 2/decade: q 1.376e-02, bound*R_p 8.708e-02 ohm cm2
n 3/decade: q 1.613e-03, bound*R_p 1.021e-02 ohm cm2
n 4/decade: q 1.892e-04, bound*R_p 1.198e-03 ohm cm2
n 5/decade: q 2.219e-05, bound*R_p 1.405e-04 ohm cm2
allowed grid error sigma*R_s/2 5.0e-04 ohm cm2
lattice error at n=5: real 2.801e-05, imag 2.826e-05 (of R)
chosen n 5/decade, RC elements 36, parameters 38
degrees of freedom 104, 1 % threshold 140.46
clean noise-free fit: max residual 0.00284 %, lam 0.0163
sweep time 1459 s, mid-time of last point 1309 s
last point: current 13.519 mA/cm2
last point: R_ct 3.8009, R_d 1.4798 ohm cm2
largest drift change of Z 5.211 % at 0.0100 Hz
KK quadrature gap: clean 2.1e-15 (fraction of |Z|)
KK quadrature gap: drifted 2.436 % at 0.0631 Hz
drifted noise-free fit: max residual 1.731 %
  in the imaginary part at 0.0100 Hz
lam visible 3263.8, lam of whole drift 17416.6
visible share of drift norm 43.3 %
lam with doubled density 2337.3, with one slower decade 891.3
noisy example: S clean 83.8, S drifted 3338.6
lam needed for 95 % detection 71.49
smallest current drift found with 95 % probability 1.58 %
  its largest change of Z 0.733 %
Monte Carlo, 1000 spectra each: mean clean S 103.77
  false alarms 0.8 %, detections at smallest drift 95.2 %
record without trend removal: Z off by up to 1.61 %, lam 7469.3
record with trend removal: Z off by up to 0.037 %, lam 3249.9
nonlinearity at full amplitude 0.118 %
overpotential 158.3 mV, reverse/forward rate 6.5e-06
copper grown during sweep 7.40 um
all good
```
